\subsection*{Premises}

\textbf{Student.} The spin-flip Bethe--Salpeter equation (BSE) starts from a single determinant. How can it give the energy differences of full configuration interaction (CI) for two electrons in two orbitals, where the singlet states are mixtures of determinants?

\textbf{Lecturer.} We derive the equation from three premises and then compare its matrix with the full-CI matrix. Set $\hbar=1$. The first premise is a spin-independent Hamiltonian in a finite space of real orbitals, the same space for both spins. Capital indices label orthonormal spin orbitals, with spatial part $\varphi_P$ and spin $\sigma_P$, up or down. Let $s_{PQ}$ be 1 for $\sigma_P=\sigma_Q$ and 0 otherwise. Then
\begin{equation}\label{eq:H}
H=\sum_{PQ}h_{PQ}\,c_P^\dagger c_Q+\frac{1}{2}\sum_{PQRS}s_{PQ}s_{RS}\,(PQ|RS)\,c_P^\dagger c_R^\dagger c_S c_Q ,
\end{equation}
where the one-body matrix $h$ connects equal spins and, with the Coulomb interaction $v$,
\begin{equation}\label{eq:int}
(PQ|RS)=\iint\varphi_P(\mathbf r)\varphi_Q(\mathbf r)\,v(\mathbf r,\mathbf r')\,\varphi_R(\mathbf r')\varphi_S(\mathbf r')\,d^3r\,d^3r' .
\end{equation}
Full CI means diagonalising $H$ among all determinants of this space with the given number of electrons.

The second premise is that the self-energy is the Hartree term plus $iGW$. Here $G$ is the one-particle Green's function, and $W(\mathbf r,\mathbf r')$ is an instantaneous, real, symmetric, spin-independent interaction that is held fixed. We write $W_{PQ,RS}$ for the integral \eqref{eq:int} with $W$ in place of $v$. Both kinds of integral are unchanged when the two indices of a pair, or the two pairs, are swapped.

\textbf{Student.} A Green's function has two times. What is left of it if $W$ is instantaneous?

\textbf{Lecturer.} Its equal-time limit is left. With $G_{PQ}(t,t')=-i\langle T\,c_P(t)c_Q^\dagger(t')\rangle$, where $T$ orders the times, that limit is the density matrix,
\begin{equation}
\rho_{PQ}(t)=-iG_{PQ}(t,t^+)=\langle c_Q^\dagger c_P\rangle .
\end{equation}
Since $iG(t,t^+)=-\rho$, the product $iGW$ becomes $-\rho W$, and the self-energy is linear in $\rho$:
\begin{equation}\label{eq:kernel}
\begin{aligned}
\Sigma_{PQ}&=\sum_{RS}\Xi_{PQ,RS}\,\rho_{RS},\\
\Xi_{PQ,RS}&=s_{PQ}s_{RS}\,(PQ|SR)-s_{PR}s_{QS}\,W_{PR,SQ}.
\end{aligned}
\end{equation}
The spin factors express that neither interaction changes the spin at a vertex. For $W=v$, Eq.~\eqref{eq:kernel} is the Hartree--Fock self-energy.

The third premise is a self-consistent high-spin reference: a determinant $\Phi$ with $N_\uparrow>N_\downarrow$ and spin projection $M=(N_\uparrow-N_\downarrow)/2$, built from eigenfunctions of $F=h+\Sigma[\rho^0]$, where $\rho^0$ is its own density matrix. In that basis
\begin{equation}
F_{PQ}=\epsilon_P\,\delta_{PQ},\qquad \rho^0_{PQ}=n_P\,\delta_{PQ},\qquad n_P\in\{0,1\}.
\end{equation}
The spin blocks $F^\uparrow$ and $F^\downarrow$ differ, and each has its own orbitals and energies.

\subsection*{From the Dyson equation to the BSE}

\textbf{Student.} That is a one-particle theory. Where does a two-particle equation come from?

\textbf{Lecturer.} It comes from the response of $G$ to a weak one-body field $u(t)$, which may flip spins. Put $\mathcal F(t)=h+\Sigma[\rho(t)]+u(t)$. The Dyson equation in its two time arguments reads $i\partial_tG=\delta(t-t')+\mathcal F(t)G$ and $-i\partial_{t'}G=\delta(t-t')+G\mathcal F(t')$. Subtracting the second from the first removes the delta function, and the limit $t'\to t^+$ gives
\begin{equation}
i\,\frac{d\rho}{dt}=[\mathcal F,\rho].
\end{equation}
Insert $\rho=\rho^0+\delta\rho$, keep the first order, and take the component that varies as $e^{-i\omega t}$. The right side becomes $[F,\delta\rho]+[u+\Xi\,\delta\rho,\rho^0]$. Because $F$ and $\rho^0$ are diagonal,
\begin{equation}\label{eq:lin}
(\omega-\epsilon_P+\epsilon_Q)\,\delta\rho_{PQ}=(n_Q-n_P)\Bigl(u_{PQ}+\sum_{RS}\Xi_{PQ,RS}\,\delta\rho_{RS}\Bigr).
\end{equation}
Define the two-particle response $L$ by $\delta\rho=Lu$. As Eq.~\eqref{eq:lin} holds for every $u$,
\begin{equation}\label{eq:bse}
L=L^0+L^0\,\Xi\,L,\qquad L^0_{PQ,RS}=\frac{n_Q-n_P}{\omega-\epsilon_P+\epsilon_Q}\,\delta_{PR}\delta_{QS}.
\end{equation}
This is the BSE with the static kernel $\Xi=\delta\Sigma/\delta\rho$. Its transition energies are the poles of $L$, at which Eq.~\eqref{eq:lin} has a nonzero solution with $u=0$. Pairs with $n_P=n_Q$ have $L^0=0$ and drop out. The first term of $\Xi$ is called the bare electron--hole exchange, and the second the direct term.

\subsection*{The spin-flip block}

\textbf{Student.} The bare exchange integral is made of spatial orbitals, and an up orbital can overlap strongly with a down orbital. Why should that term vanish?

\textbf{Lecturer.} Its spin factor vanishes. Take $P$ down and $Q$ up, so that $\delta\rho_{PQ}$ describes a transition that lowers $M$ by one. Then $s_{PQ}=0$, whatever the value of the integral. The direct term carries $s_{PR}s_{QS}$, which forces $R$ to be down and $S$ to be up. The down--up elements of $\delta\rho$ therefore obey a closed set of equations, with the kernel
\begin{equation}\label{eq:sfk}
\Xi_{P\downarrow Q\uparrow,\,R\downarrow S\uparrow}=-W_{PR,SQ}.
\end{equation}
This step uses that the reference orbitals have definite spin; it does not yet use $N_\uparrow>N_\downarrow$.

\textbf{Student.} But you held $W$ fixed. If $W$ is screened, it depends on $G$, and the kernel should contain $\delta W/\delta G$.

\textbf{Lecturer.} Let $W$ be given by the random-phase approximation (RPA), $W=v+v\Pi W$, with the polarisability
\begin{equation}\label{eq:loop}
\Pi(\xi,\xi')=-i\sum_{\sigma\sigma'}G_{\sigma\sigma'}(\xi,\xi')\,G_{\sigma'\sigma}(\xi',\xi),
\end{equation}
where $\xi$ stands for position and time. In the first variation of $\Pi$, a change $\delta G_{\downarrow\uparrow}$ is multiplied by $G_{\uparrow\downarrow}$ of the reference, which is zero. So a spin-flip variation leaves $\Pi$ and $W$ unchanged to first order, and the term you ask for is zero in this block.

Two kinds of down--up pair have $n_P\ne n_Q$. Let $i,j$ be occupied up orbitals and $a,b$ empty down orbitals, and put $X_{ia}=\delta\rho_{ai}$; for these pairs $n_Q-n_P=1$. Let $k,l$ be occupied down orbitals and $e,f$ empty up orbitals, and put $Y_{ke}=\delta\rho_{ke}$; for these $n_Q-n_P=-1$. With $u=0$, Eqs.~\eqref{eq:lin} and \eqref{eq:sfk} give
\begin{equation}
\begin{aligned}
\omega X_{ia}&=(\epsilon_a-\epsilon_i)X_{ia}-\sum_{jb}W_{ab,ji}X_{jb}-\sum_{lf}W_{al,fi}Y_{lf},\\
-\omega Y_{ke}&=(\epsilon_e-\epsilon_k)Y_{ke}-\sum_{lf}W_{kl,fe}Y_{lf}-\sum_{jb}W_{kb,je}X_{jb}.
\end{aligned}
\end{equation}
By the symmetry of the integrals, this is
\begin{equation}\label{eq:AB}
\begin{pmatrix}A&B\\B^{\mathsf T}&A'\end{pmatrix}\begin{pmatrix}X\\Y\end{pmatrix}=\omega\begin{pmatrix}X\\-Y\end{pmatrix},
\end{equation}
with $B_{ia,lf}=-W_{al,fi}$, with $A'_{ke,lf}=(\epsilon_e-\epsilon_k)\delta_{kl}\delta_{ef}-W_{kl,fe}$, and with the spin-flip matrix
\begin{equation}\label{eq:A}
A_{ia,jb}=(\epsilon_{a\downarrow}-\epsilon_{i\uparrow})\,\delta_{ij}\delta_{ab}-W_{i\uparrow j\uparrow,\,b\downarrow a\downarrow}.
\end{equation}
The Tamm--Dancoff approximation sets $B=0$ and leaves the real symmetric problem $AX=\omega X$.

\subsection*{The bare interaction gives spin-flip CIS}

\textbf{Student.} Those are poles of an approximate response function. I see no reason yet to regard them as eigenvalues of $H$.

\textbf{Lecturer.} Set $W=v$ in both the self-energy and the kernel, so that the $\epsilon_P$ are the spin-dependent Hartree--Fock energies. Spin-flip configuration interaction with singles (CIS) diagonalises $H$ among the orthonormal determinants
\begin{equation}
\Phi_{ia}=c_{a\downarrow}^\dagger c_{i\uparrow}\,\Phi .
\end{equation}
They do not couple to $\Phi$, because $H$ conserves $M$. To find their matrix elements, apply Wick's theorem to Eq.~\eqref{eq:H}, with colons denoting normal order relative to $\Phi$:
\begin{equation}
H=E_\Phi+\sum_{PQ}F_{PQ}:\!c_P^\dagger c_Q\!:+:\!V\!:\,.
\end{equation}
Here $V$ is the two-body part of $H$. The complete contractions give $E_\Phi=\langle\Phi|H|\Phi\rangle$, and the single contractions of $V$ add the Hartree--Fock self-energy to $h$.

The one-body term counts $+\epsilon_a$ for the added electron and $-\epsilon_i$ for the removed one. To connect $\Phi_{jb}$ with $\Phi_{ia}$, the term $:\!V\!:$ must remove the electron $b$, fill the hole $j$, and create the electron $a$ and the hole $i$. There are four ways to assign these indices in Eq.~\eqref{eq:H}. They are equal in pairs, which cancels the factor $1/2$, and the two pairs differ by one interchange of annihilators. Their sum is
\begin{equation}
\bigl[s_{ai}s_{jb}\,(ai|jb)-s_{ab}s_{ji}\,(ab|ji)\bigr]:\!c_a^\dagger c_j^\dagger c_b c_i\!:\,.
\end{equation}
Moving $c_i$ past two operators gives the normal-ordered string $c_a^\dagger c_i c_j^\dagger c_b$, which turns $\Phi_{jb}$ into $\Phi_{ia}$ with coefficient $+1$. Since $s_{ai}=0$ and $s_{ab}=s_{ji}=1$,
\begin{equation}\label{eq:cis}
\langle\Phi_{ia}|H-E_\Phi|\Phi_{jb}\rangle=(\epsilon_{a\downarrow}-\epsilon_{i\uparrow})\,\delta_{ij}\delta_{ab}-(ij|ba)=A_{ia,jb}\big|_{W=v}.
\end{equation}
With Hartree--Fock energies and the bare interaction, the spin-flip BSE in the Tamm--Dancoff approximation is spin-flip CIS, for any number of electrons.

\subsection*{Two electrons in two orbitals}

\textbf{Student.} Now you have made two truncations: you dropped $B$, and you kept single excitations. Full CI makes neither.

\textbf{Lecturer.} For two electrons in two orthonormal orbitals $\varphi_1,\varphi_2$, neither removes anything. Take
\begin{equation}
\Phi=c_{1\uparrow}^\dagger c_{2\uparrow}^\dagger|0\rangle .
\end{equation}
Its density matrix is the identity for spin up and zero for spin down. It commutes with any spin-diagonal $F$, so $\Phi$ is self-consistent. There is no occupied down orbital and no empty up orbital. Hence there is no amplitude $Y$, and Eq.~\eqref{eq:AB} is $AX=\omega X$ without approximation.

Next count the states. Two electrons in four spin orbitals have six determinants: one with $M=1$, one with $M=-1$, and four with $M=0$. Being alone in its sector, $\Phi$ is an eigenstate of $H$. It belongs to a triplet, whose energy we call $E_T=E_\Phi$, and the other three states of the space are singlets. A spin flip removes either of two up electrons and adds a down electron in either of two orbitals. That makes four orthonormal determinants with $M=0$, which span this whole sector. By Eq.~\eqref{eq:cis}, $A$ is the matrix of $H-E_T$ in a complete basis of the sector. The sector contains one member of the triplet and all three singlets, so the eigenvalues of $A$ obey
\begin{equation}\label{eq:exact}
\omega_\mu=E_\mu-E_T,\qquad \omega_\mu-\omega_\nu=E_\mu-E_\nu
\end{equation}
for all four full-CI levels $E_\mu$. In this sense the spin-flip BSE is exact here. A singlet below the triplet appears as a negative eigenvalue.

\textbf{Student.} I want to see the matrices. The orbital energies contain Coulomb terms that the kernel could count a second time, and your up and down orbitals need not even coincide.

\textbf{Lecturer.} Rotate the occupied up orbitals among themselves, and separately the empty down orbitals. This is an orthogonal transformation of $A$, which preserves its eigenvalues and replaces the orbital energies by the blocks of $F$:
\begin{equation}\label{eq:Arot}
A_{ia,jb}=F^\downarrow_{ab}\,\delta_{ij}-F^\uparrow_{ij}\,\delta_{ab}-W_{ij,ba}.
\end{equation}
We may therefore use $\varphi_1,\varphi_2$ for both spins, with no spatial symmetry assumed. For $p=1,2$ abbreviate
\begin{equation}
\begin{gathered}
h_p=h_{pp},\qquad U_p=(pp|pp),\qquad \tau_p=h_{12}+(pp|1\,2),\\
J=(1\,1|2\,2),\qquad K=(1\,2|1\,2).
\end{gathered}
\end{equation}
The energy of the reference is its one-body energy plus its Coulomb energy minus its exchange energy, $E_T=h_1+h_2+J-K$. In Eq.~\eqref{eq:kernel} both spins feel the Hartree potential, while exchange acts on spin up alone:
\begin{equation}\label{eq:fock}
F^\downarrow_{pq}=h_{pq}+\sum_{r=1}^2(pq|rr),\qquad F^\uparrow_{pq}=F^\downarrow_{pq}-\sum_rW_{pr,rq}.
\end{equation}
For $W=v$ these blocks are
\begin{equation}\label{eq:fock2}
\begin{aligned}
F^\downarrow&=\begin{pmatrix}h_1+U_1+J&\tau_1+\tau_2-h_{12}\\ \tau_1+\tau_2-h_{12}&h_2+U_2+J\end{pmatrix},\\
F^\uparrow&=\begin{pmatrix}h_1+J-K&h_{12}\\ h_{12}&h_2+J-K\end{pmatrix}.
\end{aligned}
\end{equation}
Your double counting is settled by an element such as
\begin{equation}
A_{11,11}=(h_1+U_1+J)-(h_1+J-K)-U_1=K .
\end{equation}
The down level contains the repulsion $U_1$ from the very electron that is being flipped, and the direct term takes it out again. Likewise $A_{11,21}=-F^\uparrow_{12}-(1\,2|1\,1)=-\tau_1$ and $A_{11,12}=F^\downarrow_{12}-(1\,1|1\,2)=\tau_2$. In the order $(i\,a)=(1\,1),(2\,2),(2\,1),(1\,2)$, the whole matrix is
\begin{equation}\label{eq:A4}
A=\begin{pmatrix}K&-K&-\tau_1&\tau_2\\-K&K&\tau_1&-\tau_2\\-\tau_1&\tau_1&D_1&-K\\ \tau_2&-\tau_2&-K&D_2\end{pmatrix},
\end{equation}
where $D_1=h_1-h_2+U_1-J+K$ and $D_2=h_2-h_1+U_2-J+K$.

For full CI use the determinants $|p,q\rangle=c_{p\uparrow}^\dagger c_{q\downarrow}^\dagger|0\rangle$. Their two electrons have opposite spins, so Eq.~\eqref{eq:H} gives
\begin{equation}
\langle p,q|H|p',q'\rangle=h_{pp'}\delta_{qq'}+\delta_{pp'}h_{qq'}+(pp'|qq').
\end{equation}
In the order $|2,1\rangle,|1,2\rangle,|1,1\rangle,|2,2\rangle$ this is
\begin{equation}\label{eq:ci}
H_{\rm CI}=\begin{pmatrix}h_1+h_2+J&K&\tau_1&\tau_2\\K&h_1+h_2+J&\tau_1&\tau_2\\ \tau_1&\tau_1&2h_1+U_1&K\\ \tau_2&\tau_2&K&2h_2+U_2\end{pmatrix}.
\end{equation}

\textbf{Student.} The diagonals agree once $E_T$ is subtracted, but several off-diagonal signs do not.

\textbf{Lecturer.} Those signs come from the order of the fermion operators. Anticommutation gives
\begin{equation}
\Phi_{1a}=c_{a\downarrow}^\dagger c_{2\uparrow}^\dagger|0\rangle=-|2,a\rangle,\qquad \Phi_{2a}=-c_{a\downarrow}^\dagger c_{1\uparrow}^\dagger|0\rangle=|1,a\rangle .
\end{equation}
The four flipped determinants are thus $-|2,1\rangle$, $|1,2\rangle$, $|1,1\rangle$ and $-|2,2\rangle$. With $\Lambda=\operatorname{diag}(-1,1,1,-1)$, Eqs.~\eqref{eq:A4} and \eqref{eq:ci} satisfy
\begin{equation}\label{eq:sim}
A=\Lambda\,(H_{\rm CI}-E_T)\,\Lambda
\end{equation}
element by element. Since $\Lambda^2=1$, this is a similarity transformation, and Eq.~\eqref{eq:exact} follows again for arbitrary values of the integrals. The mixing of determinants in the singlets is carried by the eigenvectors $X$.

\textbf{Student.} Would the single flips still span the sector if the two electrons had more orbitals?

\textbf{Lecturer.} For two electrons, the count requires exactly two orbitals. Two electrons in $n\ge2$ orbitals have $n^2$ determinants with $M=0$, while single flips from a triplet determinant supply $2n$. These numbers agree for $n=2$ and for no larger $n$. The derivation of Eq.~\eqref{eq:exact} used the spin-independent Hamiltonian, two electrons in two orbitals, the $M=1$ reference, and $W=v$ in both the orbital energies and the kernel.

\subsection*{Screening and the triplet eigenvalue}

\textbf{Student.} Setting $W=v$ seems to discard the screening that defines $GW$. What if I compute $W$ in the RPA?

\textbf{Lecturer.} Within the two-orbital space you get $v$ back. For a reference of definite spins, the loop \eqref{eq:loop} is the spin-conserving part of $L^0$ in Eq.~\eqref{eq:bse}. Each of its terms carries a factor $n_Q-n_P$ with $\sigma_P=\sigma_Q$. Both up orbitals are full and both down orbitals are empty, so every such factor is zero. Hence $\Pi=0$ and $W=v$ at all frequencies, and the $GW$ self-energy is the Hartree--Fock one. Equation~\eqref{eq:exact} thus also holds for $GW$ followed by the spin-flip BSE, when both are carried out in this space on this reference.

\textbf{Student.} Then let me put in a screened $W$ by hand and keep the Hartree--Fock energies. What changes?

\textbf{Lecturer.} Test it on the $M=0$ member of the triplet. That state is proportional to $\sum_pc_{p\downarrow}^\dagger c_{p\uparrow}\Phi$, so its amplitudes are $X^T_{ia}=\delta_{ia}$ up to normalisation. Because $H$ commutes with the total spin, its true transition energy is zero. Now allow an interaction $\widetilde W$ in the self-energy \eqref{eq:fock} and a different $W$ in the kernel. Equation~\eqref{eq:Arot} gives
\begin{equation}\label{eq:zero}
(AX^T)_{ia}=F^\downarrow_{ia}-F^\uparrow_{ia}-\sum_rW_{ir,ra}=\sum_r\bigl(\widetilde W_{ir,ra}-W_{ir,ra}\bigr).
\end{equation}
If $\widetilde W=W$, as our second premise demands, the exchange splitting of the levels cancels the direct term and the eigenvalue is zero. Your proposal has $\widetilde W=v$ and $W\ne v$. Whenever the last sum is nonzero, the triplet vector is no longer a solution at zero energy.

\subsection*{A model of twisted ethylene}

\textbf{Student.} Take ethylene twisted to 90 degrees. With the electron--hole exchange gone, what separates the singlet from the triplet there?

\textbf{Lecturer.} Define the model as follows. The carbon--carbon bond lies along $z$, with its midpoint at the origin. One $\mathrm{CH_2}$ group lies in the $yz$ plane and carries an orbital $\varphi_1$ of $p_x$ form. An identical group lies in the $xz$ plane and carries the corresponding orbital $\varphi_2$ of $p_y$ form. Two electrons occupy this space. The nuclei and the remaining electrons enter through a fixed, spin-independent potential in $h$ that has the symmetry of this frame.

Under the reflection $x\to-x$, $\varphi_1$ is odd and $\varphi_2$ is even. The two are therefore orthogonal, and every integral containing $\varphi_1$ an odd number of times vanishes: $h_{12}=\tau_1=\tau_2=0$. The rotation $(x,y,z)\to(y,x,-z)$ interchanges the two orbitals, so $h_1=h_2\equiv h_0$ and $U_1=U_2\equiv U$. By Eq.~\eqref{eq:fock2} each spin then has a doubly degenerate level,
\begin{equation}
\epsilon_\uparrow=h_0+J-K,\qquad \epsilon_\downarrow=h_0+U+J,
\end{equation}
and Eq.~\eqref{eq:A4} splits into two blocks:
\begin{equation}
A=\begin{pmatrix}K&-K\\-K&K\end{pmatrix}\oplus\begin{pmatrix}U-J+K&-K\\-K&U-J+K\end{pmatrix}.
\end{equation}
Each block has the eigenvectors $(1,1)$ and $(1,-1)$. The first block has one electron on each carbon and gives the triplet at $\omega=K-K=0$ and a covalent singlet at $\omega=K+K$. The second has both electrons on one carbon and gives two ionic singlets, at $\omega=(U-J+K)\mp K$. The splitting you asked about comes from the off-diagonal element of the direct term, $A_{11,22}=-(1\,2|2\,1)=-K$.

For numbers, take the assumed model parameters $h_0=-20$~eV, $U=16$~eV, $J=9$~eV and $K=0.1$~eV. They give $\epsilon_\uparrow=-11.10$~eV and $\epsilon_\downarrow=5.00$~eV. Without the kernel, all four transitions would lie at $\epsilon_\downarrow-\epsilon_\uparrow=U+K=16.10$~eV. Diagonalising $A$ and $H_{\rm CI}$ separately gives the following values in eV, with the states written unnormalised.

\begin{center}
\begin{tabular}{llccc}
Level & State & $\omega_\mu$ from $A$ & $E_\mu$ from $H_{\rm CI}$ & $E_\mu-E_T$\\
\hline
triplet & $|1,2\rangle-|2,1\rangle$ & $0$ & $-31.10$ & $0$\\
covalent singlet & $|1,2\rangle+|2,1\rangle$ & $0.20$ & $-30.90$ & $0.20$\\
ionic singlet & $|1,1\rangle-|2,2\rangle$ & $7.00$ & $-24.10$ & $7.00$\\
ionic singlet & $|1,1\rangle+|2,2\rangle$ & $7.20$ & $-23.90$ & $7.20$
\end{tabular}
\end{center}

\textbf{Student.} So the triplet is the ground state of the twisted molecule? And where would my screened kernel put it?

\textbf{Lecturer.} It is the ground state of the model, by $0.20$~eV; this ordering and these numbers belong to the two-orbital Hamiltonian with its assumed parameters. For your kernel take $W=v/\kappa$, with an assumed screening factor $\kappa=2$, and keep $\widetilde W=v$. Here $\sum_r(ir|ra)=(U+K)\delta_{ia}$, so Eq.~\eqref{eq:zero} makes $X^T$ an eigenvector with
\begin{equation}
\omega_T=\Bigl(1-\frac1\kappa\Bigr)(U+K)=8.05\ \text{eV},
\end{equation}
although the state is degenerate with the reference. With $W=v$ in both places this eigenvalue is zero, and the other three are the full-CI singlet energies measured from the triplet: $0.20$, $7.00$ and $7.20$~eV.